**Conventions.** The body is p-type and $x$ runs from the oxide interface into it. $N(x)>0$ is the density of ionised acceptors minus ionised donors, piecewise continuous. $V_{SB}\ge 0$ is the source potential minus the body potential, $V_T$ is the gate-to-source threshold voltage, $C_{ox}$ is the oxide capacitance per area, $\varepsilon_s$ is the absolute permittivity of the semiconductor, and $q>0$.

**Premises.** The problem is one-dimensional. In the depletion approximation the charge density is $-qN(x)$ for $0<x<W$, while charge and field vanish for $x>W$. The charge of the channel electrons at threshold is dropped.

## Comment 1: where the body bias enters

**Problem.** Threshold is defined by a fixed distance $\delta_n$ of the conduction band edge at the surface above the electron quasi-Fermi level. Find the band bending $\psi_s$ at threshold.

**Solution.** Let $E_{Fp}$ be the Fermi level of the body. In the flat region beyond $W$ the valence band edge lies at $E_{Fp}-\delta_p$, with one constant $\delta_p$. The channel electrons share the Fermi level of the source, which lies at $E_{Fp}-qV_{SB}$. At threshold the valence band edge at the surface is therefore at

$$E_{Fp}-qV_{SB}+\delta_n-E_g .$$

Subtracting this from the bulk value gives $q\psi_s$:

$$\psi_s=\phi_0+V_{SB},\qquad \phi_0=\frac{E_g-\delta_n-\delta_p}{q}.$$

Thus $\phi_0$ does not depend on $V_{SB}$, even if the doping at the depletion edge changes as the edge moves.

The same step settles the role of interface traps. If their occupation depends on temperature and on their distance from the electron quasi-Fermi level alone, they hold the same charge at each threshold, because $\delta_n$ is fixed. At fixed temperature they add a constant to $V_T$, which can be absorbed in the flat-band term $V_{FB}$ below.

## Comment 2: band bending is a first moment

**Problem.** Express $\psi_s$ and the depletion charge through $N(x)$.

**Solution.** Gauss's law, with zero field at $W$, gives the field pointing into the body:

$$F(x)=\frac{q}{\varepsilon_s}\int_x^W N(x')\,dx'.$$

Integrate over $0<x<W$ and exchange the order of integration. Each $x'$ is counted for all $x<x'$, which supplies a factor $x'$:

$$\psi_s=\frac{q}{\varepsilon_s}\int_0^W x\,N(x)\,dx .$$

The magnitude of the depletion charge per area is the zeroth moment,

$$Q=q\int_0^W N(x)\,dx .$$

Since $N>0$, $\psi_s$ grows strictly with $W$, so each $V_{SB}$ belongs to one depth $W$.

## Comment 3: why the doping cancels

**Problem.** Find $S=dV_T/dV_{SB}$ for arbitrary $N(x)$.

**Solution.** The gate-to-body voltage at threshold is $V_{FB}+\psi_s+Q/C_{ox}$. Here $V_{FB}$ contains the work-function difference and the constant oxide and interface charges, and is independent of $V_{SB}$. Subtracting $V_{SB}$ refers the voltage to the source:

$$V_T=V_{FB}+\phi_0+\frac{Q}{C_{ox}} .$$

Now move the depletion edge by $dW$. At a point where $N$ is continuous,

$$dQ=qN(W)\,dW,\qquad dV_{SB}=d\psi_s=\frac{q}{\varepsilon_s}\,W N(W)\,dW .$$

The factor $qN(W)\,dW$ is common to both and drops out of the ratio:

$$\boxed{S=\frac{dV_T}{dV_{SB}}=\frac{\varepsilon_s}{C_{ox}W}}$$

At a jump of $N$ the two one-sided ratios agree, so the result holds there too.

Two side remarks follow from the same lines.

- Referred to the body instead of the source, the threshold voltage has slope $1+S$, because $V_{SB}$ is not subtracted.
- If another threshold criterion made $\phi_0$ vary with $V_{SB}$, then $d\psi_s=(1+\phi_0')\,dV_{SB}$, and the slope would be $\phi_0'+(1+\phi_0')\,\varepsilon_s/(C_{ox}W)$. The boxed form thus uses $\phi_0'=0$.

For uniform doping, $W=\sqrt{2\varepsilon_s(\phi_0+V_{SB})/(qN)}$, and the box becomes

$$S=\frac{\sqrt{2q\varepsilon_sN}}{2C_{ox}\sqrt{\phi_0+V_{SB}}},$$

the derivative of the square-root body-effect law.

## Comment 4: from slope to profile

**Problem.** Recover $N$ from $S(V_{SB})$, first from a continuous curve and then from readings at two biases.

**Solution.** The box gives the depth directly:

$$W=\frac{\varepsilon_s}{C_{ox}S}.$$

Hence $S^{-2}=C_{ox}^2W^2/\varepsilon_s^2$. With $W\,dW/dV_{SB}=\varepsilon_s/[qN(W)]$ from Comment 3,

$$\frac{d(S^{-2})}{dV_{SB}}=\frac{2C_{ox}^2}{\varepsilon_s^2}\,W\frac{dW}{dV_{SB}}=\frac{2C_{ox}^2}{q\varepsilon_sN(W)},$$

$$\boxed{N(W)=\frac{2C_{ox}^2}{q\varepsilon_s\,d(S^{-2})/dV_{SB}}}$$

For two biases, write $\Delta$ for the second value minus the first. Subtracting the two first moments gives

$$\int_{W_1}^{W_2}xN\,dx=\frac{\varepsilon_s\,\Delta V_{SB}}{q}.$$

Dividing by $\int_{W_1}^{W_2}x\,dx=(W_2^2-W_1^2)/2$ and inserting the depths yields

$$\bar N=\frac{\int_{W_1}^{W_2}xN\,dx}{\int_{W_1}^{W_2}x\,dx}=\frac{2C_{ox}^2\,\Delta V_{SB}}{q\varepsilon_s\,\Delta(S^{-2})}.$$

The difference quotient is therefore the mean of $N$ over the interval with weight $x$, however wide the bias step.

## Comment 5: the layer that the slope does not resolve

**Problem.** Let $W_0$ be the depth at $V_{SB}=0$. What do slopes at $V_{SB}\ge0$ say about $N$ for $x<W_0$?

**Solution.** At zero body bias,

$$\int_0^{W_0}xN\,dx=\frac{\varepsilon_s\phi_0}{q},\qquad\text{so}\qquad \bar N_0=\frac{2\varepsilon_s\phi_0}{qW_0^2}$$

is the $x$-weighted mean of the top layer. For larger bias, $\int_{W_0}^{W}xN\,dx=\varepsilon_sV_{SB}/q$, which contains no further detail of that layer. Two profiles that agree beyond $W_0$ and have equal first moments above it therefore give the same $S(V_{SB})$.

An example is a uniform top layer $N=\bar N_0$ beside a linear one, $N=3\bar N_0x/(2W_0)$. Both have first moment $\bar N_0W_0^2/2$, but their doses are $\bar N_0W_0$ and $\tfrac34\bar N_0W_0$. At equal $V_{FB}$ and $\phi_0$, the linear layer has the lower threshold voltage, by

$$\delta V_T=\frac{q\bar N_0W_0}{4C_{ox}} .$$

## Comment 6: an aluminium-implanted p-well in 4H-SiC

**Problem.** An n-channel transistor has a p-well implanted with aluminium in 4H-SiC and a gate oxide of 50 nm SiO$_2$. Slope readings constructed for this problem are $S=$ 0.645, 0.488, 0.436 and 0.407 at $V_{SB}=0$, 4, 8 and 12 V. Find the depths, the mean net acceptor densities, and the threshold difference between the two top layers of Comment 5.

**Solution.** The relative permittivities are assumed to be 10 for the semiconductor and 3.9 for the oxide. The level distances are assumed to be $\delta_n=$ 0.2 eV and $\delta_p=$ 0.2 eV. The compiled band gap is 3.26 eV (Deguchi 2016). Then

- $C_{ox}=\varepsilon_{ox}/t_{ox}=$ 69.1 nF/cm², with $\varepsilon_{ox}$ the absolute permittivity and $t_{ox}$ the thickness of the oxide;
- $\phi_0=$ 2.86 V.

The depths follow from $W=\varepsilon_s/(C_{ox}S)$. The first density below is $\bar N_0$ of Comment 5, and the others are the two-bias means of Comment 4.

| Bias interval (V) | Depth interval (nm) | Mean density (cm$^{-3}$) |
|---|---|---|
| top layer, depleted at 0 | 0 to 199 | 8.00 × 10¹⁶ |
| 0 to 4 | 199 to 263 | 1.50 × 10¹⁷ |
| 4 to 8 | 263 to 294 | 2.53 × 10¹⁷ |
| 8 to 12 | 294 to 315 | 3.46 × 10¹⁷ |

The means rise from each interval to the next, so the model well is retrograde on this scale. The band gap enters the first row alone: the other densities use differences of $V_{SB}$, from which $\phi_0$ has cancelled.

Replacing a uniform top layer by the linear one leaves all four slopes unchanged but lowers $V_T$ by $\delta V_T=$ 0.922 V. In this model the slopes fix the depth scale and the interval means, while the dose above $W_0$ requires the threshold voltage itself together with $V_{FB}$.